# Growth of transverse energy in a channel from electronic scattering: a numerical check

```python
"""Transverse-energy growth of a channelled ion from electronic scattering.

Result under test, for a planar channel:
    d<eps>/dz = E*g - (S/E)*<T>,   d Var(eps)/dz = 4*E*g*<T>  (damping off)
eps: transverse energy T + U(x);  T: transverse kinetic energy;  E: ion energy
g: projected angular variance per unit path;  S: electronic stopping power
An axial channel has two projections, so its scattering term is 2*E*g.
Electron-gas formulas are in Hartree atomic units; the channel is in eV and nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9          # nm
MASS = sc.physical_constants["proton-electron mass ratio"][0]
LIGHT = 1 / sc.fine_structure                                 # atomic units

# Rough inputs suggested by MeV protons between {100} planes of SrTiO3.
# The cosine channel is a model: it is much stiffer at its centre than the
# potential of the atoms, so its orbits stay too far from the planes.
E = 1.0e6              # eV
cell = 0.39            # nm
d = cell / 2           # plane spacing, nm
barrier = 50.0         # eV
eps0 = 10.0            # eV
path = 500.0           # nm
thermal = 0.008        # nm, one-dimensional thermal amplitude
valence = 24           # O 2s and 2p electrons per cell
k = 2 * np.pi / d


def U(x):
    return 0.5 * barrier * (1 - np.cos(k * x))


# ---- exact rotation of a direction vector, averaged over azimuth ----
tilt, theta, heading = 3e-3, 4e-4, 0.7
n0 = np.array([np.sin(tilt) * np.cos(heading),
               np.sin(tilt) * np.sin(heading), np.cos(tilt)])
e1 = np.cross(n0, [0.0, 1.0, 0.0])
e1 /= np.linalg.norm(e1)
e2 = np.cross(n0, e1)
az = 2 * np.pi * np.arange(64) / 64
new = (np.cos(theta) * n0[:, None] + np.sin(theta)
       * (np.outer(e1, np.cos(az)) + np.outer(e2, np.sin(az))))
gain_x = E * (np.mean(new[0]**2) - n0[0]**2)
gain_xy = E * (np.mean(new[0]**2 + new[1]**2) - n0[0]**2 - n0[1]**2)
projected = theta**2 / 2
assert abs(gain_x / (E * projected) - 1) < 1e-4
assert abs(gain_xy / (2 * E * projected) - 1) < 1e-4

# ---- collision spectrum: plasmons at small q, free recoil at large q ----
density = valence / cell**3                                   # nm^-3
n_e = density * BOHR**3
wp = np.sqrt(4 * np.pi * n_e)
v = np.sqrt(2 * E / HARTREE / MASS)
p = MASS * v
L = np.log(2 * v**2 / wp)
S_au = wp**2 * L / v**2
Q_au = S_au * (1 - wp / (2 * v**2))       # total transverse q^2 per length

q_grid = np.geomspace(wp / v, 2 * v, 20001)


def transfer(q):
    return np.maximum(wp, q**2 / 2)


def trapezoid_sum(y, x):
    return np.sum((y[1:] + y[:-1]) * np.diff(x)) / 2


spectrum = wp**2 / (v**2 * transfer(q_grid) * q_grid)
w_grid = transfer(q_grid)
S_num = trapezoid_sum(spectrum * w_grid, q_grid)
Q_num = trapezoid_sum(spectrum * (q_grid**2 - (w_grid / v)**2), q_grid)
assert abs(S_num / S_au - 1) < 1e-4
assert abs(Q_num / Q_au - 1) < 1e-4

S = S_au * HARTREE / BOHR                                     # eV/nm
g = Q_au / (2 * p**2) / BOHR                                  # rad^2/nm
rate = E * g                                                  # eV/nm
rule = S / (4 * MASS)

# ---- random-phase electron gas: the real error of the leading logarithm ----
kf = (3 * np.pi**2 * n_e)**(1 / 3)


def dielectric(q, w):
    z, u = q / (2 * kf), w / (q * kf)
    a, b = z - u, z + u
    re = 0.5 + ((1 - a * a) * np.log(np.abs((a + 1) / (a - 1)))
                + (1 - b * b) * np.log(np.abs((b + 1) / (b - 1)))) / (8 * z)
    im = np.where(b < 1, np.pi * u / 2,
                  np.where(np.abs(a) < 1, np.pi * (1 - a * a) / (8 * z), 0.0))
    return 1 + (re + 1j * im) / (np.pi * kf * z * z)


def edge(q):
    return (q * q / 2 + q * kf) * (1 + 1e-7)


def gas_moments(speed):
    """Stopping power and transverse q^2 per length from the loss function."""
    total = np.zeros(2)
    q_low = brentq(lambda q: float(dielectric(q, q * speed).real),
                   0.3 * wp / speed, 2 * wp / speed)
    q_cut = brentq(lambda q: float(dielectric(q, edge(q)).real), 0.3, 2.0)
    t, wt = np.polynomial.legendre.leggauss(50)
    span = np.log(q_cut / q_low)
    for ti, wi in zip(t, wt):                                 # plasmon branch
        q = q_low * np.exp(span * (ti + 1) / 2)
        w = brentq(lambda y: float(dielectric(q, y).real), edge(q), 6.0)
        h = 1e-5 * w
        slope = float((dielectric(q, w + h) - dielectric(q, w - h)).real)
        strength = np.pi / abs(slope / (2 * h))
        total += wi * span / 2 * strength * np.array(
            [w, q * q - (w / speed)**2])
    t, wt = np.polynomial.legendre.leggauss(300)
    s, ws = np.polynomial.legendre.leggauss(400)
    s, ws = (s + 1) / 2, ws / 2
    q_first, q_last = 0.02, 2 * (speed + kf)
    span = np.log(q_last / q_first)
    for ti, wi in zip(t, wt):                                 # electron-hole pairs
        q = q_first * np.exp(span * (ti + 1) / 2)
        lo = max(0.0, q * q / 2 - q * kf)
        hi = min(q * q / 2 + q * kf, q * speed)
        w = lo + (hi - lo) * (1 - np.cos(np.pi * s)) / 2
        dw = ws * (hi - lo) * np.pi * np.sin(np.pi * s) / 2
        loss = np.imag(-1 / dielectric(q, w)) * dw
        total += wi * span / 2 * np.array(
            [np.sum(w * loss), np.sum((q * q - (w / speed)**2) * loss)])
    return total * 2 / (np.pi * speed**2)


S_gas, Q_gas = gas_moments(v)
S_fast, Q_fast = gas_moments(4 * v)
assert abs(S_gas / S_au - 1) < 0.03
assert 0.8 < Q_gas / S_gas < 1.1
assert abs(Q_fast / S_fast - 1) < abs(Q_gas / S_gas - 1)

# ---- superposed screened atoms: electron density and barrier ----
alpha = np.array([0.10, 0.55, 0.35])
beta = np.array([6.0, 1.2, 0.3])
planes = [(d / 2, [(38, 1), (8, 1)]), (-d / 2, [(22, 1), (8, 2)])]
e2_eVnm = HARTREE * BOHR


def atoms(x):
    """Plane-averaged electron density (nm^-3) and proton potential (eV)."""
    x = np.asarray(x, dtype=float)
    dens, pot = np.zeros_like(x), np.zeros_like(x)
    for origin, content in planes:
        for shift in range(-3, 4):
            y = np.abs(x - origin - shift * cell)
            for Z, count in content:
                a = 0.8853 * BOHR * Z**(-1 / 3)
                areal = count * Z / cell**2
                for al, be in zip(alpha, beta):
                    f = np.exp(-be * y / a)
                    dens += areal * al * be * f / (2 * a)
                    pot += 2 * np.pi * e2_eVnm * areal * a * al / be * f
    return dens, pot


def relative_density(x):
    return atoms(x)[0] / density


pot_mid = float(atoms(0.0)[1])
barrier_SrO = float(atoms(d / 2)[1]) - pot_mid
barrier_TiO2 = float(atoms(-d / 2)[1]) - pot_mid


# ---- orbit averages, trajectory, drift-diffusion relation ----
def orbit(eps):
    """Period (nm), mean relative density, mean T, mean T*density."""
    xt = np.arccos(1 - 2 * eps / barrier) / k
    m = 400
    s = -np.pi / 2 + np.pi * (np.arange(m) + 0.5) / m
    x = xt * np.sin(s)
    T = eps - U(x)
    dz = xt * np.cos(s) * np.pi / m / np.sqrt(T / E)
    h = relative_density(x)
    half = dz.sum()
    return (2 * half, (h * dz).sum() / half, (T * dz).sum() / half,
            (T * h * dz).sum() / half)


period, h_mean, T_mean, Th_mean = orbit(eps0)
sol = solve_ivp(lambda z, y: [y[1], -0.5 * barrier * k * np.sin(k * y[0])
                              / (2 * E), float(relative_density(y[0]))],
                (0, period), [0.0, np.sqrt(eps0 / E), 0.0],
                rtol=1e-9, atol=1e-12)
assert abs(sol.y[0, -1]) < 1e-5 * d
assert abs(sol.y[2, -1] / period / h_mean - 1) < 1e-5
step = 0.05
up, down = orbit(eps0 + step), orbit(eps0 - step)
derivative = (2 * up[0] * up[3] - 2 * down[0] * down[3]) / (2 * step)
assert abs(derivative / (period * h_mean) - 1) < 1e-4

# ---- event-by-event simulation with single collisions ----
cumulative = np.concatenate(
    [[0.0], np.cumsum((spectrum[1:] + spectrum[:-1]) * np.diff(q_grid) / 2)])
events = cumulative[-1] / BOHR                                # per nm
cdf = cumulative / cumulative[-1]
dz = 0.5
assert events * dz < 1


def simulate(damped, pairs=10000):
    """Mirror pairs get opposite transverse kicks, which cuts the noise."""
    rng = np.random.default_rng(7)
    x = np.zeros(2 * pairs)
    s = np.full(2 * pairs, np.sqrt(eps0 / E))  # transverse momentum / p
    T_path = 0.0
    for _ in range(int(round(path / dz))):
        x += s * dz / 2
        s -= dz * 0.5 * barrier * k * np.sin(k * x) / (2 * E)
        x += s * dz / 2
        hit = rng.random(pairs) < events * dz
        q = np.interp(rng.random(pairs), cdf, q_grid)
        phi = 2 * np.pi * rng.random(pairs)
        w = transfer(q)
        side = np.sqrt(np.maximum(q * q - (w / v)**2, 0.0))
        kick = hit * side * np.cos(phi) / p
        if damped:
            s *= 1 - np.tile(hit * w, 2) * HARTREE / (2 * E)
        s += np.concatenate([kick, -kick])
        T_path += E * np.mean(s * s) * dz
    return E * s * s + U(x), T_path


free, T_path = simulate(False)
real, T_path_real = simulate(True)
half = len(free) // 2
pair_mean = (free[:half] + free[half:]) / 2
error = pair_mean.std() / np.sqrt(half)
growth = free.mean() - eps0
assert error < 0.03 * rate * path
assert abs(growth - rate * path) < 4 * error + 0.01
variance_law = 4 * rate * T_path
assert abs(free.var() / variance_law - 1) < 0.07
damping_sim = real.mean() - free.mean()
damping_law = -S / E * T_path
assert abs(damping_sim / damping_law - 1) < 0.12

# ---- rough estimates of neglected effects ----
# The nuclear ratio uses a first-order (Born) logarithm. Scattering is classical
# here, and a classical impulse estimate gives about 35. The distance counts only
# the density of displaced nuclei; their screened fields reach farther, which
# puts equality at about 0.04 nm.
q_eject = np.sqrt(2 * MASS * barrier / HARTREE)
nuclear = sum(c * Z**2 * np.log(q_eject * 0.8853 * Z**(-1 / 3))
              for Z, c in [(38, 1), (22, 1), (8, 3)])
ratio_random = 8 * np.pi * nuclear / (4 * np.pi * valence * L)
gap = thermal * np.sqrt(2 * np.log(ratio_random * d
                                   / (np.sqrt(2 * np.pi) * thermal)))
eps_limit = float(U(d / 2 - gap))
largest_kick = E / MASS**2


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Proton energy", E / 1e6, "MeV")
show("Cell edge", cell, "nm")
show("Plane spacing", d, "nm")
show("Model barrier", barrier, "eV")
show("Initial transverse energy", eps0, "eV")
show("Path length", path, "nm")
show("Thermal amplitude", thermal, "nm")
show("Valence electron density", density, "nm^-3")
show("Proton speed", v, "a.u.")
show("Plasmon energy", wp * HARTREE, "eV")
show("Logarithm L", L)
show("Stopping power S (valence)", S, "eV/nm")
show("Transverse q^2 rate over m_e*S", Q_au / S_au, "", ".5f")
show("Projected angular variance rate g", g * 1e9, "mrad^2/um")
show("Planar growth rate E*g", rate * 1e3, "eV/um")
show("Axial growth rate 2*E*g", 2 * rate * 1e3, "eV/um")
show("Planar rule (m_e/4M)*S", rule * 1e3, "eV/um")
show("Path for 10 eV gain at constant rate", 10 / rate / 1e3, "um")
show("Collisions per length", events, "nm^-1")
show("Orbit period at 10 eV", period, "nm")
show("Orbit-mean transverse kinetic energy", T_mean, "eV")
show("Damping rate on that orbit", S / E * T_mean * 1e3, "eV/um")
show("Net initial planar rate", (rate - S / E * T_mean) * 1e3, "eV/um")
show("Kinetic energy where damping balances", E * rate / S, "eV")
show("Predicted scattering gain over path", rate * path, "eV")
show("Simulated gain, damping off", growth, "eV")
show("Standard error of simulated gain", error, "eV", ".2g")
show("Predicted damping change over path", damping_law, "eV", ".3g")
show("Simulated damping change", damping_sim, "eV", ".3g")
show("Simulated net gain", real.mean() - eps0, "eV")
show("Predicted spread (std), damping off", np.sqrt(variance_law), "eV")
show("Simulated spread (std), damping off", free.std(), "eV")
show("Electron gas: S over formula", S_gas / S_au)
show("Electron gas: q^2 rate over m_e*S", Q_gas / S_gas)
show("Same ratio at four times the speed", Q_fast / S_fast)
show("Planar growth rate, electron gas",
     Q_gas / (4 * MASS) * HARTREE / BOHR * 1e3, "eV/um")
show("Screened-atom density on cosine orbit over uniform", h_mean)
show("Static barrier estimate, SrO plane", barrier_SrO, "eV", ".3g")
show("Static barrier estimate, TiO2 plane", barrier_TiO2, "eV", ".3g")
show("Energy lost to valence electrons over path", S * path / 1e3, "keV", ".3g")
show("Relativity, v^2/c^2", (v / LIGHT)**2, "", ".2g")
show("Largest single-kick energy q^2/2M", largest_kick, "eV", ".3g")
show("Nuclear/electronic scattering, random, Born estimate (too high)", ratio_random, "", ".2g")
show("Equality distance from displaced nuclei alone (too short)", gap, "nm", ".2g")
show("Cosine-channel transverse energy for turning there", eps_limit, "eV", ".3g")
show("Simulated ions above that energy at exit, cosine channel",
     100 * np.mean(real > eps_limit), "%", ".2g")
print("PASS")
```

It prints:

```
Proton energy: 1 MeV
Cell edge: 0.39 nm
Plane spacing: 0.195 nm
Model barrier: 50 eV
Initial transverse energy: 10 eV
Path length: 500 nm
Thermal amplitude: 0.008 nm
Valence electron density: 404.6 nm^-3
Proton speed: 6.327 a.u.
Plasmon energy: 23.62 eV
Logarithm L: 4.524
Stopping power S (valence): 43.79 eV/nm
Transverse q^2 rate over m_e*S: 0.98916
Projected angular variance rate g: 5.897 mrad^2/um
Planar growth rate E*g: 5.897 eV/um
Axial growth rate 2*E*g: 11.79 eV/um
Planar rule (m_e/4M)*S: 5.962 eV/um
Path for 10 eV gain at constant rate: 1.696 um
Collisions per length: 1.13 nm^-1
Orbit period at 10 eV: 58.27 nm
Orbit-mean transverse kinetic energy: 4.861 eV
Damping rate on that orbit: 0.2128 eV/um
Net initial planar rate: 5.685 eV/um
Kinetic energy where damping balances: 134.7 eV
Predicted scattering gain over path: 2.949 eV
Simulated gain, damping off: 2.851 eV
Standard error of simulated gain: 0.043 eV
Predicted damping change over path: -0.12 eV
Simulated damping change: -0.119 eV
Simulated net gain: 2.732 eV
Predicted spread (std), damping off: 8.028 eV
Simulated spread (std), damping off: 7.952 eV
Electron gas: S over formula: 0.9954
Electron gas: q^2 rate over m_e*S: 0.8681
Same ratio at four times the speed: 0.9258
Planar growth rate, electron gas: 5.152 eV/um
Screened-atom density on cosine orbit over uniform: 0.9028
Static barrier estimate, SrO plane: 54.6 eV
Static barrier estimate, TiO2 plane: 54.7 eV
Energy lost to valence electrons over path: 21.9 keV
Relativity, v^2/c^2: 0.0021
Largest single-kick energy q^2/2M: 0.297 eV
Nuclear/electronic scattering, random, Born estimate (too high): 1.2e+02
Equality distance from displaced nuclei alone (too short): 0.03 nm
Cosine-channel transverse energy for turning there: 39.1 eV
Simulated ions above that energy at exit, cosine channel: 0.53 %
PASS
```
